# Band-Filling Error of a Shallow Donor in a 216-Atom Silicon Supercell: verification in Python

```python
"""
Result under test: one electron per 216-atom silicon supercell, spread over
six parabolic valleys and two spins, has mean energy
    Delta = (3/5) E_F,   E_F = (hbar^2/2m) (pi^2/(2V))^(2/3),
about 0.08 eV above the conduction edge on a converged k mesh.
V: supercell volume; m: density-of-states mass of ONE valley; E_F: highest
filled level. Lengths in nm, energies in eV, masses in free-electron masses.
Silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigvalsh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m0, eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # e^2/4 pi eps0, eV nm
KB = const.k / const.e                                   # eV/K

lattice = 0.543
mass = 0.32
m_long, m_trans = 0.92, 0.19
eps = 11.7
valley_fraction = 0.85       # valley position as a fraction of Gamma-X
atoms = 216
cells = 3                    # cubic cells along each supercell edge
length = cells * lattice
volume = length**3
assert 8 * cells**3 == atoms


def fermi_energy(vol, m):
    return KIN / m * (np.pi**2 / (2 * vol))**(2 / 3)


def mean_of_lowest(levels, count):
    """Mean of the lowest 'count' levels; the last may be partly filled."""
    whole = int(count)
    low = np.sort(np.partition(levels, whole)[:whole + 1])
    return (low[:whole].sum() + (count - whole) * low[whole]) / count


def mesh_mean(n, ml, mt, shift=0.0, ncell=cells, electrons=1.0, spins=2):
    """Fill folded valley levels on an n*n*n supercell mesh.
    Cubic symmetry gives all six valleys the same list of levels."""
    k = (np.arange(n) + shift) / n
    images = np.array([-1, 0, 1])

    def distances(centre):
        d = (k - centre + 0.5) % 1.0 - 0.5
        return (d[:, None] + images).ravel()

    dl = distances(valley_fraction * ncell)
    dt = distances(0.0)
    unit = KIN * (2 * np.pi / (ncell * lattice))**2
    levels = unit * (dl[:, None, None]**2 / ml
                     + (dt[None, :, None]**2 + dt[None, None, :]**2) / mt)
    return mean_of_lowest(levels.ravel(), n**3 * electrons / (6 * spins))


# Main result against explicit filling of discrete levels
density = 1 / volume
k_fermi = (np.pi**2 * density / 2)**(1 / 3)
e_fermi = fermi_energy(volume, mass)
delta = 0.6 * e_fermi
fine = 40
mesh_iso = mesh_mean(fine, mass, mass)
assert abs(mesh_iso / delta - 1) < 0.01      # finite mesh
assert abs(delta - 0.08) < 0.005

# Marginal energy is E_F, not the mean energy
step = 0.05
marginal = ((1 + step) * mesh_mean(fine, mass, mass, electrons=1 + step)
            - (1 - step) * mesh_mean(fine, mass, mass, electrons=1 - step)
            ) / (2 * step)
assert abs(marginal / e_fermi - 1) < 0.015   # finite mesh

# Ellipsoidal valleys: only the density-of-states mass matters
m_dos = (m_long * m_trans**2)**(1 / 3)
ef_aniso = fermi_energy(volume, m_dos)
delta_aniso = 0.6 * ef_aniso
mesh_aniso = mesh_mean(fine, m_long, m_trans)
assert abs(mesh_aniso / delta_aniso - 1) < 0.01

# Spin polarization and supercell size
delta_polarized = 2**(2 / 3) * delta
assert abs(mesh_mean(fine, mass, mass, spins=1) / delta_polarized - 1) < 0.01
delta_512 = delta * (atoms / 512)**(2 / 3)
assert abs(mesh_mean(fine, mass, mass, ncell=4) / delta_512 - 1) < 0.01
target = 0.01
atoms_needed = atoms * (delta / target)**1.5

# Coarse meshes
gamma_meshes = {n: mesh_mean(n, m_long, m_trans) for n in (1, 2, 3, 4, 6)}
shifted_two = mesh_mean(2, m_long, m_trans, shift=0.5)
assert gamma_meshes[1] > 1.3 * delta_aniso
assert gamma_meshes[2] < 0.1 * delta_aniso
assert shifted_two > 3 * delta_aniso

# Hydrogenic donor: formula against a radial finite-difference solution
bohr = 2 * KIN / COUL * eps / mass
binding = COUL**2 * mass / (4 * KIN * eps**2)
h = 0.02
r = h * np.arange(1, 2001)
radial = eigh_tridiagonal(2 * KIN / mass / h**2 - COUL / (eps * r),
                          np.full(len(r) - 1, -KIN / mass / h**2),
                          select='i', select_range=(0, 0),
                          eigvals_only=True)[0]
assert abs(-radial / binding - 1) < 0.002

# Two bands crossing at X, with transverse coupling
k_x = (1 - valley_fraction) * 2 * np.pi / lattice
e_x = KIN * k_x**2 / m_long


def two_band(inverse_coupling_mass):
    nt, nz, kt_max, kz_max = 100, 180, 2.5, 4.5
    t = (np.arange(nt) + 0.5) * kt_max / nt
    z = (np.arange(nz) + 0.5) * kz_max / nz
    kx, ky, kz = np.meshgrid(t, t, z, indexing='ij')
    base = KIN * (kz**2 / m_long + (kx**2 + ky**2) / m_trans) + e_x
    split = 2 * KIN * np.sqrt((k_x * kz / m_long)**2
                             + (kx * ky * inverse_coupling_mass)**2)
    lower = base - split
    levels = np.concatenate([lower.ravel(), (base + split).ravel()])
    cell = (kt_max / nt)**2 * kz_max / nz
    # three X points, eight octants, half an electron per spin
    count = 0.5 * (2 * np.pi)**3 / (24 * volume * cell)
    top = np.partition(levels, int(count))[int(count)]
    edge = min(lower[-1].min(), lower[:, -1].min(), lower[:, :, -1].min())
    assert edge > top        # the filled region lies inside the grid
    return mean_of_lowest(levels, count), top


uncoupled_mean, uncoupled_top = two_band(0.0)
assert abs(uncoupled_mean / delta_aniso - 1) < 0.005
assert abs(uncoupled_top / ef_aniso - 1) < 0.005
coupled_mean, coupled_top = two_band(1 / m_trans - 1)
assert coupled_mean < uncoupled_mean

# Periodic screened donor potential in one ellipsoidal valley
g_unit = 2 * np.pi / length
inv_mass = np.array([1 / m_trans, 1 / m_trans, 1 / m_long])


def donor_lattice(reach):
    axis = np.arange(-reach, reach + 1)
    g = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T * g_unit
    q2 = ((g[:, None] - g[None])**2).sum(axis=2)
    same = q2 < 1e-9
    pot = np.where(same, 0.0, -4 * np.pi * COUL
                   / (eps * volume * np.where(same, 1.0, q2)))

    def lowest(k):
        kinetic = KIN * ((g + k)**2 @ inv_mass)
        return eigvalsh(pot + np.diag(kinetic), subset_by_index=[0, 0])[0]
    return g, pot, lowest


g_vectors, potential, lowest_level = donor_lattice(3)
bottom_shift = lowest_level(np.zeros(3))
origin = int(np.argmin((g_vectors**2).sum(axis=1)))
others = np.arange(len(g_vectors)) != origin
second_order = -(potential[origin, others]**2
                 / (KIN * (g_vectors[others]**2 @ inv_mass))).sum()
assert abs(bottom_shift / second_order - 1) < 0.2    # higher orders remain
assert abs(donor_lattice(2)[2](np.zeros(3)) - bottom_shift) < 2e-4

nodes, weights = np.polynomial.legendre.leggauss(4)
nodes, weights = (nodes + 1) / 2, weights / 2
free_mean = donor_mean = 0.0
for rad, w_rad in zip(nodes, weights):
    for cosine, w_cos in zip(nodes, weights):
        for phi in (np.pi / 8, 3 * np.pi / 8):
            sine = np.sqrt(1 - cosine**2)
            unit_vec = np.array([sine * np.cos(phi), sine * np.sin(phi),
                                 cosine])
            k = k_fermi * rad * unit_vec / np.sqrt(m_dos * inv_mass)
            w = 3 * rad**2 * w_rad * w_cos / 2
            free_mean += w * KIN * (k**2 @ inv_mass)
            donor_mean += w * lowest_level(k)
assert abs(free_mean / delta_aniso - 1) < 1e-8
donor_shift = donor_mean - free_mean

# Coulomb coupling between perpendicular valleys, unit Bloch overlap
q_valley = np.sqrt(2) * valley_fraction * 2 * np.pi / lattice
mix_bare = 4 * np.pi * COUL / (q_valley**2 * volume)
mix_screened = mix_bare / eps


# Thermal occupation at fixed electron number
def thermal_mean(temp):
    kt = KB * temp
    s = np.linspace(0, np.sqrt(e_fermi + 45 * kt), 20001)
    ds = s[1] - s[0]

    def moment(mu, power):
        return 2 * ds * np.sum(s**power * expit((mu - s**2) / kt))

    number = 2 / 3 * e_fermi**1.5
    mu = brentq(lambda x: moment(x, 2) - number, -1.0, 1.0)
    return moment(mu, 4) / number


cold = 100.0
expansion = delta * (1 + 5 * np.pi**2 / 12 * (KB * cold / e_fermi)**2)
assert abs(thermal_mean(cold) / expansion - 1) < 5e-4
room = 300.0
delta_room = thermal_mean(room)

# Carrier exchange: formula against the exchange-hole integral
exchange = -3 / (4 * np.pi) * COUL * k_fermi / eps
hole = quad(lambda x: 9 * spherical_jn(1, x)**2 / x, 1e-8, 200, limit=500)[0]
species_density = density / 12
exchange_integral = (-species_density / 2 * 4 * np.pi * COUL / eps
                     * hole / k_fermi**2)
assert abs(exchange_integral / exchange - 1) < 1e-4

print(f"Lattice constant (rough input): {lattice:.3f} nm")
print(f"Atoms in supercell: {atoms}")
print(f"Valley density-of-states mass (input): {mass:.2f} m0")
print(f"Longitudinal, transverse mass (rough): {m_long:.2f}, {m_trans:.2f} m0")
print(f"Mass from these two: {m_dos:.4f} m0")
print(f"Equivalent all-valley mass: {6**(2/3) * mass:.3f} m0")
print(f"Static dielectric constant (rough input): {eps:.1f}")
print(f"Valley position / Gamma-X (rough input): {valley_fraction:.2f}")
print(f"hbar^2/2m0: {KIN:.6f} eV nm^2")
print(f"e^2/(4 pi eps0): {COUL:.6f} eV nm")
print(f"Supercell edge: {length:.3f} nm")
print(f"Supercell volume: {volume:.4f} nm^3")
print(f"Electron density: {density * 1e21:.3e} cm^-3")
print(f"Fermi wavevector: {k_fermi:.4f} nm^-1")
print(f"Fermi energy above edge: {e_fermi:.4f} eV")
print(f"BAND-FILLING ERROR, mean energy: {delta:.4f} eV")
print(f"Same in Hartree: {delta / (const.physical_constants['Hartree energy in eV'][0]):.5f} Ha")
print(f"Explicit filling, 40^3 mesh, mass 0.32: {mesh_iso:.4f} eV")
print(f"Marginal energy from that mesh: {marginal:.4f} eV")
print(f"Formula with mass from ellipsoid: {delta_aniso:.4f} eV")
print(f"Explicit filling, 40^3 mesh, ellipsoids: {mesh_aniso:.4f} eV")
print(f"Fully spin-polarized error, parabolic valleys: {delta_polarized:.4f} eV")
print(f"Band-filling error for 512 atoms: {delta_512:.4f} eV")
print(f"Atoms needed for {target:.2f} eV band-filling error alone: {atoms_needed:.0f}")
for n, value in gamma_meshes.items():
    print(f"Gamma-centred {n}x{n}x{n} mesh, mean energy: {value:.4f} eV")
print(f"Shifted 2x2x2 mesh, bare parabola far beyond its valid range (about twice the two-band value): {shifted_two:.4f} eV")
print(f"Hydrogenic donor radius: {bohr:.3f} nm")
print(f"Hydrogenic donor binding: {binding:.4f} eV")
print(f"Parabolic energy at X above edge: {e_x:.4f} eV")
print(f"Two-band model, mean energy: {coupled_mean:.4f} eV")
print(f"Two-band model, Fermi energy: {coupled_top:.4f} eV")
print(f"Donor lattice, shift of band bottom: {bottom_shift * 1e3:.2f} meV")
print(f"Donor lattice, shift of mean energy: {donor_shift * 1e3:.2f} meV")
print(f"Direct intervalley term at unit Bloch overlap (not a silicon estimate), screened: {mix_screened * 1e3:.2f} meV")
print(f"Direct intervalley term at unit Bloch overlap (not a silicon estimate), unscreened: {mix_bare * 1e3:.2f} meV")
print(f"Thermal energy at {room:.0f} K: {KB * room:.4f} eV")
print(f"Mean energy at {room:.0f} K: {delta_room:.4f} eV")
print(f"Carrier exchange per electron, screened by the host only: {exchange:.4f} eV")
print("verified")
```

Running it gives:

```
Lattice constant (rough input): 0.543 nm
Atoms in supercell: 216
Valley density-of-states mass (input): 0.32 m0
Longitudinal, transverse mass (rough): 0.92, 0.19 m0
Mass from these two: 0.3214 m0
Equivalent all-valley mass: 1.057 m0
Static dielectric constant (rough input): 11.7
Valley position / Gamma-X (rough input): 0.85
hbar^2/2m0: 0.038100 eV nm^2
e^2/(4 pi eps0): 1.439965 eV nm
Supercell edge: 1.629 nm
Supercell volume: 4.3228 nm^3
Electron density: 2.313e+20 cm^-3
Fermi wavevector: 1.0451 nm^-1
Fermi energy above edge: 0.1301 eV
BAND-FILLING ERROR, mean energy: 0.0780 eV
Same in Hartree: 0.00287 Ha
Explicit filling, 40^3 mesh, mass 0.32: 0.0780 eV
Marginal energy from that mesh: 0.1301 eV
Formula with mass from ellipsoid: 0.0777 eV
Explicit filling, 40^3 mesh, ellipsoids: 0.0777 eV
Fully spin-polarized error, parabolic valleys: 0.1239 eV
Band-filling error for 512 atoms: 0.0439 eV
Atoms needed for 0.01 eV band-filling error alone: 4708
Gamma-centred 1x1x1 mesh, mean energy: 0.1248 eV
Gamma-centred 2x2x2 mesh, mean energy: 0.0015 eV
Gamma-centred 3x3x3 mesh, mean energy: 0.0304 eV
Gamma-centred 4x4x4 mesh, mean energy: 0.0854 eV
Gamma-centred 6x6x6 mesh, mean energy: 0.0807 eV
Shifted 2x2x2 mesh, bare parabola far beyond its valid range (about twice the two-band value): 0.3975 eV
Hydrogenic donor radius: 1.935 nm
Hydrogenic donor binding: 0.0318 eV
Parabolic energy at X above edge: 0.1248 eV
Two-band model, mean energy: 0.0744 eV
Two-band model, Fermi energy: 0.1209 eV
Donor lattice, shift of band bottom: -3.64 meV
Donor lattice, shift of mean energy: -4.30 meV
Direct intervalley term at unit Bloch overlap (not a silicon estimate), screened: 1.85 meV
Direct intervalley term at unit Bloch overlap (not a silicon estimate), unscreened: 21.64 meV
Thermal energy at 300 K: 0.0259 eV
Mean energy at 300 K: 0.0898 eV
Carrier exchange per electron, screened by the host only: -0.0307 eV
verified
```
